# Series Resistance and Corrected Admittance of a MOS Capacitor: a numerical check

```python
"""Series-resistance correction of a MOS capacitor admittance.
Result under test: if Y = G + j w C is read in strong accumulation, then
  Rs = G/(G^2 + w^2 C^2),  Ca = C (1 + (G/(w C))^2),
and at any other bias, with a = G - (G^2 + w^2 C^2) Rs,
  Cc = (G^2 + w^2 C^2) C/(a^2 + w^2 C^2),
  Gc = (G^2 + w^2 C^2) a/(a^2 + w^2 C^2).
w: angular frequency; Rs: series resistance; Ca: oxide in series with the
accumulation layer; Cc, Gc: corrected parallel capacitance and conductance.
Gp: interface-state conductance, left after the oxide is removed as well.
Internal quantities are in SI units unless marked otherwise; the time factor is exp(+j w t).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

q, kB, m0, hbar = const.e, const.k, const.m_e, const.hbar
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0

# Rough typical parameters of an annealed thermal SiO2/Si capacitor
T = 300.0
kT = kB * T
freq = 1e6
w = 2 * np.pi * freq
area = 1e-7
t_ox = 10e-9
N_A = 1e22
N_v = 3e25
Rs_true = 60.0
Dit = 2e14            # per m^2 and eV
sigma_p = 1e-19
v_th = 1e5
psi_dep = 0.10
E_ox = 4e8
C_ox = eps_ox * area / t_ox


def series_from_accumulation(Y, w):
    G, C = Y.real, Y.imag / w
    return G / (G**2 + (w * C)**2), C * (1 + (G / (w * C))**2)


def correct(Y, Rs, w):
    G, C = Y.real, Y.imag / w
    size2 = G**2 + (w * C)**2
    a = G - size2 * Rs
    den = a**2 + (w * C)**2
    return size2 * a / den, size2 * C / den, a


def loss_without_oxide(G, C, Cox, w):
    """Gp/w after removal of the oxide capacitance."""
    return w * Cox**2 * G / (G**2 + w**2 * (Cox - C)**2)


def gate_admittance(w, Cs, Yit=0.0):
    """Device without series resistance."""
    return 1 / (1 / (1j * w * C_ox) + 1 / (1j * w * Cs + Yit))


def add_series(Y, Z):
    return 1 / (Z + 1 / Y)


# ---- Test 1: time-domain circuit with lock-in detection ----
def lock_in(Cs, Cit=1e-12, g_it=0.0):
    """Integrate the circuit in microseconds, pF and megohm."""
    R, co, cs, ci = Rs_true * 1e-6, C_ox * 1e12, Cs * 1e12, Cit * 1e12
    g, wu = g_it * 1e6, w * 1e-6

    def current(t, charge, vx):
        return (np.cos(wu * t) - charge / co - vx) / R

    def rhs(t, y):
        i = current(t, y[0], y[1])
        it = g * (y[1] - y[2])
        return [i, (i - it) / cs, it / ci]

    period = 2 * np.pi / wu
    t = 14 * period + period * np.arange(200) / 200
    sol = solve_ivp(rhs, (0, 15 * period), [0, 0, 0], method="DOP853",
                    t_eval=t, rtol=1e-10, atol=1e-12)
    i = current(t, sol.y[0], sol.y[1])
    return 2 * np.mean(i * np.exp(-1j * wu * t)) * 1e-6


Cs_test, Cacc_test, Cit_test = 100e-12, 14e-9, 3e-12
tau_test = 1 / w
Y_acc_t = lock_in(Cacc_test)
Y_dep_t = lock_in(Cs_test, Cit_test, Cit_test / tau_test)
Rs_t, Ca_t = series_from_accumulation(Y_acc_t, w)
Gc_t, Cc_t, _ = correct(Y_dep_t, Rs_t, w)
Y_branch = 1 / (tau_test / Cit_test + 1 / (1j * w * Cit_test))
Y_known = gate_admittance(w, Cs_test, Y_branch)
assert abs(Rs_t / Rs_true - 1) < 1e-4
assert abs(Ca_t * (1 / C_ox + 1 / Cacc_test) - 1) < 1e-5
assert abs(Gc_t / Y_known.real - 1) < 1e-3
assert abs(Cc_t * w / Y_known.imag - 1) < 1e-5
Gp_t = loss_without_oxide(Gc_t, Cc_t, C_ox, w)
assert abs(Gp_t / (Y_branch.real / w) - 1) < 1e-3


# ---- Semiconductor capacitance in depletion ----
def depletion_charge(psi):
    u = q * psi / kT
    return np.sqrt(2 * eps_si * kT * N_A * (np.exp(-u) + u - 1))


u_dep = q * psi_dep / kT
Cs = area * eps_si * q * N_A * (1 - np.exp(-u_dep)) / depletion_charge(psi_dep)
h = 1e-5
slope = (depletion_charge(psi_dep + h) - depletion_charge(psi_dep - h)) / (2 * h)
assert abs(Cs / (area * slope) - 1) < 1e-6


# ---- Accumulation layer with Fermi-Dirac holes ----
def fermi(j, eta):
    f = lambda x: x**j / (1 + np.exp(x - eta))
    return quad(f, 0, max(eta, 0) + 50, limit=200)[0] / gamma(j + 1)


def acc_charge(eta):
    return np.sqrt(2 * eps_si * kT * N_v * fermi(1.5, eta))


Q_acc = eps_ox * E_ox
eta_s = brentq(lambda e: acc_charge(e) - Q_acc, -5, 40)
p_acc = N_v * fermi(0.5, eta_s)
C_acc = area * eps_si * q * p_acc / Q_acc
h = 1e-3
slope = (acc_charge(eta_s + h) - acc_charge(eta_s - h)) / (2 * h * kT / q)
assert abs(C_acc / (area * slope) - 1) < 1e-4
C_acc_boltz = area * Q_acc * q / (2 * kT)


# ---- Interface-state admittance: closed form against energy integral ----
def trap_admittance(w, tau, density=Dit):
    return area * q * density * np.log(1 + 1j * w * tau) / tau


tau = 1 / (sigma_p * v_th * N_A * np.exp(-u_dep))


def level_response(x):
    """One trap level at x = energy/kT from the Fermi level."""
    occ = 1 / (1 + np.exp(x))
    return 1j * w * occ * (1 - occ) / (1 + 1j * w * tau * occ)


re = quad(lambda x: level_response(x).real, -40, 40, limit=200)[0]
im = quad(lambda x: level_response(x).imag, -40, 40, limit=200)[0]
Yit = trap_admittance(w, tau)
assert abs(area * q * Dit * (re + 1j * im) / Yit - 1) < 1e-6

# ---- Worked example ----
Y_acc = add_series(gate_admittance(w, C_acc), Rs_true)
Y_dev = gate_admittance(w, Cs, Yit)
Y_dep = add_series(Y_dev, Rs_true)
Rs, Ca = series_from_accumulation(Y_acc, w)
Gc, Cc, a = correct(Y_dep, Rs, w)
assert abs(Rs / Rs_true - 1) < 1e-9
assert abs(Gc / Y_dev.real - 1) < 1e-7
assert abs(Cc / (Y_dev.imag / w) - 1) < 1e-9
factor = abs(1 - Rs * Y_dep)**2
assert abs(Gc * factor / a - 1) < 1e-9
false_loss = w * Cc**2 * Rs
assert abs((Gc / w + false_loss) / (Y_dep.real / w) - 1) < 0.01
Gp_true = Yit.real / w
Gp_cox = loss_without_oxide(Gc, Cc, C_ox, w)
Gp_ca = loss_without_oxide(Gc, Cc, Ca, w)
Gp_raw = loss_without_oxide(Y_dep.real, Y_dep.imag / w, Y_acc.imag / w, w)
assert abs(Gp_cox / Gp_true - 1) < 1e-7
assert abs(Gp_ca / Gp_true - 1) < abs(Gp_raw / Gp_true - 1)
Rs_from_depletion = (1 / Y_dep).real
assert Rs_from_depletion > 1.05 * Rs_true

table = []
for f in (1e4, 1e5, 1e6):
    wf = 2 * np.pi * f
    Yd = gate_admittance(wf, Cs, trap_admittance(wf, tau))
    Ym = add_series(Yd, Rs_true)
    Rf, _ = series_from_accumulation(
        add_series(gate_admittance(wf, C_acc), Rs_true), wf)
    Gf, _, _ = correct(Ym, Rf, wf)
    assert abs(Gf / Yd.real - 1) < 1e-5
    table.append((f, Ym.real / wf, Gf / wf))
excess = [row[1] - row[2] for row in table]
assert abs(excess[1] / excess[0] / 10 - 1) < 0.05
assert abs(excess[2] / excess[1] / 10 - 1) < 0.05


# ---- Sizes of neglected effects ----
# Confinement: one hole subband, trial density b^3 z^2 exp(-b z)/2
m_h = 0.29 * m0
overlap = quad(lambda x: np.exp(-2 * x) * (1 + x + x * x / 2)**2, 0, 40)[0]


def mean_depth(N):
    def energy(b_nm):
        b = b_nm * 1e9
        return (hbar**2 * b**2 / (8 * m_h)
                + q**2 * N * overlap / (2 * eps_si * b)) / q
    best = minimize_scalar(energy, bounds=(0.1, 10), method="bounded",
                           options={"xatol": 1e-10})
    return 3e-9 / best.x


N_h = Q_acc / q
z_mean = mean_depth(N_h)
psi_q = lambda N: q * N * mean_depth(N) / eps_si
C_acc_q = area * q * 0.1 * N_h / (psi_q(1.05 * N_h) - psi_q(0.95 * N_h))
Rs_q, Ca_q = series_from_accumulation(
    add_series(gate_admittance(w, C_acc_q), Rs_true), w)
assert abs(Rs_q / Rs_true - 1) < 1e-9
Gp_q = loss_without_oxide(Gc, Cc, Ca_q, w)

# Fowler-Nordheim leakage and the leakage that shifts Rs by one percent
barrier, m_ox = 3.1 * q, 0.42
A_fn = q**3 / (8 * np.pi * const.h * barrier * m_ox)
B_fn = 4 * np.sqrt(2 * m_ox * m0) * barrier**1.5 / (3 * q * hbar)
J_fn = A_fn * E_ox**2 * np.exp(-B_fn / E_ox)
G_fn = area * J_fn * (2 / E_ox + B_fn / E_ox**2) / t_ox
G_limit = 0.01 * Rs * (w * Ca)**2
Y_leaky = add_series(G_limit + 1j * w * Ca, Rs_true)
Rs_leaky, _ = series_from_accumulation(Y_leaky, w)
assert abs((Rs_leaky / Rs_true - 1) / 0.01 - 1) < 0.01

# Loss of fast interface traps left in accumulation, with a larger
# band-edge density; slow traps inside the oxide are not included
D_edge = 1e16
tau_acc = 1 / (sigma_p * v_th * p_acc)
R_trap = (1 / (1j * w * C_acc + trap_admittance(w, tau_acc, D_edge))).real
assert 0 <= R_trap < 1e-3 * Rs_true

# Lead inductance
L_lead = 0.5e-6
Rs_L, Ca_L = series_from_accumulation(add_series(Y_acc, 1j * w * L_lead), w)
assert abs(Rs_L / Rs_true - 1) < 1e-9

# Common phase error of the bridge
delta = 1e-3
turn = np.exp(1j * delta)
Rs_ph, _ = series_from_accumulation(Y_acc * turn, w)
Gc_ph, _, _ = correct(Y_dep * turn, Rs_ph, w)
shift_ph = (Gc_ph - Gc) / w
assert abs(shift_ph / (-delta * Cc * (1 - Cc / Ca)) - 1) < 0.03

# Error of one ohm in Rs
Gc_1, _, _ = correct(Y_dep, Rs + 1.0, w)
shift_R = (Gc_1 - Gc) / w
assert abs(shift_R / (-w * Cc**2) - 1) < 0.03

# Silicon part of Rs: spreading, depletion width, temperature
mobility, mob_power = 0.04, 2.2
rho = 1 / (q * N_A * mobility)
R_spread = rho / (4 * np.sqrt(area / np.pi))
width = np.sqrt(2 * eps_si * psi_dep / (q * N_A))
dR_width = rho * width / area
dR_temp = R_spread * ((310 / 300)**mob_power - 1)

# Gaussian surface-potential fluctuations acting on the trap time constant
spread = 0.04


def fluctuating(x):
    weight = np.exp(-x * x / 2) / np.sqrt(2 * np.pi)
    return weight * trap_admittance(w, tau * np.exp(q * spread * x / kT)).real


Gp_fluct = quad(fluctuating, -7, 7, limit=200)[0] / w

pF, uS = 1e12, 1e6
print("INPUTS (rough typical values)")
print(f"temperature {T:.0f} K; frequency {freq/1e6:.0f} MHz")
print(f"oxide thickness {t_ox*1e9:.0f} nm; gate area {area*1e4:.0e} cm2")
print(f"acceptors {N_A*1e-6:.0e} cm-3; valence states {N_v*1e-6:.0e} cm-3")
print(f"series resistance put in {Rs_true:.1f} ohm")
print(f"trap density {Dit*1e-4:.0e} cm-2 eV-1")
print(f"capture cross-section {sigma_p*1e4:.0e} cm2; speed {v_th*100:.0e} cm/s")
print(f"depletion surface potential {psi_dep:.2f} V")
print(f"accumulation oxide field {E_ox*1e-8:.1f} MV/cm")
print("MODEL READINGS AND CORRECTION")
print(f"angular frequency {w:.5e} rad/s")
print(f"oxide capacitance Cox {C_ox*pF:.3f} pF")
print(f"accumulation: Cma {Y_acc.imag/w*pF:.3f} pF, Gma {Y_acc.real*uS:.3f} uS")
print(f"accumulation: w*Cma {Y_acc.imag*uS:.3f} uS")
print(f"extracted Rs {Rs:.3f} ohm; Ca {Ca*pF:.3f} pF")
print(f"depletion: Cm {Y_dep.imag/w*pF:.4f} pF, Gm {Y_dep.real*uS:.4f} uS")
print(f"depletion: w*Cm {Y_dep.imag*uS:.4f} uS")
print(f"Rs*|Ym|^2 {Rs*abs(Y_dep)**2*uS:.4f} uS; a {a*uS:.4f} uS")
print(f"|1-Rs*Ym|^2 {factor:.6f}")
print(f"corrected Cc {Cc*pF:.4f} pF; Gc {Gc*uS:.4f} uS")
print(f"Gm/w {Y_dep.real/w*pF:.4f} pF; Gc/w {Gc/w*pF:.4f} pF")
print(f"false loss w*Cc^2*Rs {false_loss*pF:.4f} pF")
print(f"Re Z in depletion {Rs_from_depletion:.2f} ohm")
print(f"trap time constant {tau*1e6:.3f} us; w*tau {w*tau:.3f}")
print(f"Gp/w put in {Gp_true*pF:.4f} pF; recovered with Cox {Gp_cox*pF:.4f} pF")
print(f"Gp/w with Ca for Cox {Gp_ca*pF:.4f} pF")
print(f"Gp/w without Rs correction {Gp_raw*pF:.4f} pF")
print(f"ratio uncorrected/true Gp {Gp_raw/Gp_true:.2f}")
for f, raw, good in table:
    print(f"{f/1e3:.0f} kHz: Gm/w {raw*pF:.4f} pF, Gc/w {good*pF:.4f} pF")
print("TIME-DOMAIN TEST (single trap level)")
print(f"Rs {Rs_t:.4f} ohm; Gc {Gc_t*uS:.4f} uS, known {Y_known.real*uS:.4f} uS")
print("NEGLECTED EFFECTS")
print(f"accumulation layer: Fermi-Dirac {C_acc*1e9:.2f} nF, "
      f"Boltzmann {C_acc_boltz*1e9:.2f} nF")
print(f"Ca below Cox: {100*(1-Ca/C_ox):.2f} %")
print(f"confined holes: mass {m_h/m0:.2f} m0, mean depth {z_mean*1e9:.2f} nm")
print(f"confined: Ca below Cox {100*(1-Ca_q/C_ox):.2f} %, "
      f"Gp error {100*(Gp_q/Gp_true-1):.2f} %")
print(f"tunnel barrier {barrier/q:.1f} eV, oxide mass {m_ox:.2f} m0")
print(f"zero-temperature tunnel current {J_fn*1e-4:.1e} A/cm2; conductance {G_fn*uS:.1e} uS")
print(f"leakage shifting Rs by 1 %: {G_limit*uS:.2f} uS")
print(f"field/rough breakdown field of 10 MV/cm: {E_ox/1e9:.2f}")
print(f"accumulation fast-trap loss {R_trap:.1e} ohm at {D_edge*1e-4:.0e} cm-2 eV-1")
print(f"lead {L_lead*1e6:.1f} uH: Ca shift {100*(Ca_L/Ca-1):.2f} %")
print(f"phase error {delta*1e3:.0f} mrad: Rs shift {Rs_ph-Rs:.3f} ohm, "
      f"Gc/w shift {shift_ph*pF:.4f} pF")
print(f"Rs too high by 1 ohm: Gc/w shift {shift_R*pF:.4f} pF")
print(f"hole mobility {mobility*1e4:.0f} cm2/Vs; spreading {R_spread:.1f} ohm")
print(f"depletion width {width*1e9:.0f} nm: Rs change {dR_width:.3f} ohm")
print(f"10 K warmer, mobility power -{mob_power}: Rs change {dR_temp:.2f} ohm")
print(f"fluctuations {spread*1e3:.0f} mV: Gp/w {Gp_fluct*pF:.4f} pF")
print("PASS")
```

Output:

```
INPUTS (rough typical values)
temperature 300 K; frequency 1 MHz
oxide thickness 10 nm; gate area 1e-03 cm2
acceptors 1e+16 cm-3; valence states 3e+19 cm-3
series resistance put in 60.0 ohm
trap density 2e+10 cm-2 eV-1
capture cross-section 1e-15 cm2; speed 1e+07 cm/s
depletion surface potential 0.10 V
accumulation oxide field 4.0 MV/cm
MODEL READINGS AND CORRECTION
angular frequency 6.28319e+06 rad/s
oxide capacitance Cox 345.313 pF
accumulation: Cma 332.447 pF, Gma 266.038 uS
accumulation: w*Cma 2088.825 uS
extracted Rs 60.000 ohm; Ca 337.839 pF
depletion: Cm 80.1306 pF, Gm 19.7765 uS
depletion: w*Cm 503.4754 uS
Rs*|Ym|^2 15.2327 uS; a 4.5438 uS
|1-Rs*Ym|^2 0.998541
corrected Cc 80.2477 pF; Gc 4.5504 uS
Gm/w 3.1475 pF; Gc/w 0.7242 pF
false loss w*Cc^2*Rs 2.4277 pF
Re Z in depletion 77.90 ohm
trap time constant 0.479 us; w*tau 3.007
Gp/w put in 1.2291 pF; recovered with Cox 1.2291 pF
Gp/w with Ca for Cox 1.2457 pF
Gp/w without Rs correction 5.4633 pF
ratio uncorrected/true Gp 4.44
10 kHz: Gm/w 0.0531 pF, Gc/w 0.0281 pF
100 kHz: Gm/w 0.5187 pF, Gc/w 0.2696 pF
1000 kHz: Gm/w 3.1475 pF, Gc/w 0.7242 pF
TIME-DOMAIN TEST (single trap level)
Rs 60.0000 ohm; Gc 5.6291 uS, known 5.6291 uS
NEGLECTED EFFECTS
accumulation layer: Fermi-Dirac 15.61 nF, Boltzmann 26.71 nF
Ca below Cox: 2.16 %
confined holes: mass 0.29 m0, mean depth 2.35 nm
confined: Ca below Cox 4.95 %, Gp error 3.23 %
tunnel barrier 3.1 eV, oxide mass 0.42 m0
zero-temperature tunnel current 1.1e-19 A/cm2; conductance 1.7e-15 uS
leakage shifting Rs by 1 %: 2.70 uS
field/rough breakdown field of 10 MV/cm: 0.40
accumulation fast-trap loss 2.5e-07 ohm at 1e+12 cm-2 eV-1
lead 0.5 uH: Ca shift 0.67 %
phase error 1 mrad: Rs shift -0.471 ohm, Gc/w shift -0.0612 pF
Rs too high by 1 ohm: Gc/w shift -0.0405 pF
hole mobility 400 cm2/Vs; spreading 21.9 ohm
depletion width 114 nm: Rs change 0.018 ohm
10 K warmer, mobility power -2.2: Rs change 1.64 ohm
fluctuations 40 mV: Gp/w 0.8692 pF
PASS
```
